# Generalised Planck law and the limits of exponential luminescence in semiconductors

A calculation of the voltage implied by a film's luminescence has to choose how to invert the emitted photon current $J$. The short way is $\mu=kT\ln(J/J_0)$, with $J_0$ the emission at equilibrium. The long way keeps a Bose factor and an absorptivity that changes with excitation. Keeping the Bose factor but leaving the absorptivity fixed looks like a compromise, yet near the band gap it can be worse than the short way. The choice rests on the law derived here.

## 1. One mode and one pair of levels

Take one photon mode of energy $E$ with $N$ photons, and two electron states of energies $E_1$ and $E_2=E_1+E$. Electrons in each band are in equilibrium among themselves at a common temperature $T$, with quasi-Fermi levels $\mu_n$ (upper band) and $\mu_p$ (lower band):

$$f_c=\frac{1}{e^{(E_2-\mu_n)/kT}+1},\qquad f_v=\frac{1}{e^{(E_1-\mu_p)/kT}+1}.$$

Both are electron occupations. Their splitting is $\mu=\mu_n-\mu_p$, equal to $qV$ if the contacts are ideal.

By the golden rule, emission carries the factor $|\langle N+1|a^\dagger|N\rangle|^2=N+1$ and absorption $|\langle N-1|a|N\rangle|^2=N$. The electronic matrix element has the same modulus in both directions; call the common rate constant $M$. Emission needs a full upper and an empty lower state, absorption the reverse. With independent occupations,

$$\frac{dN}{dt}=W_e(N+1)-W_aN,\quad W_e=Mf_c(1-f_v),\quad W_a=Mf_v(1-f_c).$$

The rates are linear in $N$, so the mean photon number obeys the same equation; from here $N$ denotes that mean.

A Fermi function satisfies $f/(1-f)=e^{-(\varepsilon-\mu_i)/kT}$. Therefore

$$\frac{W_e}{W_a}=\frac{f_c}{1-f_c}\,\frac{1-f_v}{f_v}=e^{-(E_2-\mu_n)/kT}\,e^{(E_1-\mu_p)/kT}=e^{-(E-\mu)/kT}.$$

Collecting terms in $N$,

$$\frac{dN}{dt}=-(W_a-W_e)(N-N_B),\qquad N_B=\frac{W_e}{W_a-W_e}=\frac{1}{e^{(E-\mu)/kT}-1}.\tag{1}$$

The photons relax towards a Bose distribution with chemical potential $\mu$, because creating one photon removes one electron–hole pair of free energy $\mu$. For $\mu=0$ this is Planck's occupation. For $E<\mu$, $W_e>W_a$: the mode is amplified, $N_B$ is negative and no longer a steady occupation, but equation (1) remains a correct rate equation.

## 2. Many pairs, and interacting carriers

For many pairs separated by $E$, $W_e$ and $W_a$ become sums. Each emission term is $e^{-(E-\mu)/kT}$ times its absorption partner, so the sums have the same ratio and (1) survives whatever the matrix elements. As a test, 60 pairs with random energies and strengths were coupled to a mode with $E=1.450$ eV and $\mu=1.437$ eV. The steady mean of the photon-number master equation agreed with $N_B$ to within one part in $10^8$.

Independent electrons are not essential. Let $A$ and $B$ be many-body states with $E_B-E_A=E$, where $B$ has one more electron–hole pair. If, apart from the light coupling, the Hamiltonian conserves the number of pairs, quasi-equilibrium gives $P_B/P_A=e^{-(E-\mu)/kT}$. Emission $B\to A$ and absorption $A\to B$ share one matrix element, so summing over states gives the same $W_e/W_a$. Coulomb interactions that conserve the number of pairs change the spectrum of pair-creating absorption, not the Bose factor.

Unequal temperatures can break the factor, as can carriers that are not in equilibrium within their band. With $T_n$ for electrons and $T_p$ for holes, the exponent becomes $-(E_2-\mu_n)/kT_n+(E_1-\mu_p)/kT_p$, which depends on $E_1$ as well as on $E$.

## 3. A ray in the film

A wave packet moves at group velocity $v_g$, so $ds=v_g\,dt$ turns (1) into

$$\frac{dN}{ds}=-\alpha(N-N_B),\qquad \alpha=\frac{W_a-W_e}{v_g}.\tag{2}$$

For vertical transitions between two isotropic bands whose separation grows steadily with wavevector, all pairs at a given $E$ have the same $f_c$ and $f_v$. Since $f_v(1-f_c)-f_c(1-f_v)=f_v-f_c$,

$$\alpha=\alpha_0(f_v-f_c),\qquad \alpha N_B=\frac{W_e}{v_g}=\alpha_0f_c(1-f_v),\tag{3}$$

where $\alpha_0$ is the absorption coefficient with an empty upper and a full lower band. The second expression is spontaneous emission per length. It contains no pole: where $N_B$ diverges, $\alpha$ vanishes.

## 4. A film with a mirror

Let the film have uniform $\mu$ and $T$, a perfect back mirror and front reflectance $R<1$. A ray travels a length $L$ inside between successive visits to the front. Interference is neglected. Write $t=e^{-\alpha L}$.

With no light entering, one pass builds up

$$\int_0^L\alpha N_Be^{-\alpha s}\,ds=N_B(1-t).$$

A fraction $1-R$ leaves. The rest returns to the front multiplied by $Rt$, again and again. For $Rt<1$ the emitted occupation is

$$N_{\rm out}=(1-R)N_B(1-t)\sum_{m=0}^{\infty}(Rt)^m=N_B\frac{(1-R)(1-t)}{1-Rt}.$$

Now send in a ray of unit strength. The part $R$ reflects at once, and $(1-R)^2t\sum_m(Rt)^m$ comes out later. The absorbed fraction is

$$a=1-R-\frac{(1-R)^2t}{1-Rt}=(1-R)\frac{(1-Rt)-(1-R)t}{1-Rt}=\frac{(1-R)(1-t)}{1-Rt}.\tag{4}$$

Hence $N_{\rm out}=aN_B$, with $a$ the absorptivity of the excited film, stimulated emission included.

A textured, light-trapping film needs no new sum. By (2), the difference $y=N-N_B$ obeys $dy/ds=-\alpha y$. At a lossless surface an outgoing occupation is a weighted mean of incoming ones, with weights adding to one, so $y$ mixes by the same weights. If a fraction $\mathcal T$ of the outside light survives into a chosen outgoing ray, then $N_{\rm out}-N_B=\mathcal T(N_{\rm in}-N_B)$. For $N_{\rm in}=0$ this gives $N_{\rm out}=(1-\mathcal T)N_B$. In a reciprocal structure $1-\mathcal T$ is the absorptivity for the reversed ray. Trapping thus changes $a$ and leaves $N_B$ alone.

## 5. From occupation to flux

Outside, each cell $h^3$ of phase space holds two polarisations. With $p=E/c$, $p^2dp=E^2dE/c^3$, so there are $2E^2/(h^3c^3)$ modes per volume, energy and solid angle. They cross a surface at speed $c\cos\theta$, and $\int\cos\theta\,d\Omega=\pi$ over a hemisphere. For $a$ independent of angle,

$$\boxed{\varphi(E)=\frac{2\pi E^2}{h^3c^2}\,\frac{a(E,\mu)}{e^{(E-\mu)/kT}-1}}\tag{5}$$

is the photon flux per area and energy: the generalised Planck law.

The limit $\mu=0$, $a=1$ checks the prefactor. Using $\int_0^\infty x^3/(e^x-1)\,dx=6\sum_m m^{-4}=\pi^4/15$,

$$\int_0^\infty E\varphi\,dE=\frac{2\pi(kT)^4}{h^3c^2}\frac{\pi^4}{15}=\frac{2\pi^5k^4}{15h^3c^2}T^4,$$

which is the Stefan–Boltzmann law.

## 6. The exponential regime

Put $z=e^{-(E-\mu)/kT}$, so $N_B=z/(1-z)$. Because $f_c(1-f_v)=z f_v(1-f_c)$, equation (3) becomes

$$\alpha=\alpha_0(1-z)f_v(1-f_c)\equiv r\alpha_0.$$

For $E>\mu$, $0<r<1$. Let $a_0$ be (4) evaluated at $\alpha_0$, the weak-injection absorptivity. To compare $a$ with $a_0$, differentiate (4):

$$\frac{da}{dt}=-\frac{(1-R)^2}{(1-Rt)^2},\qquad \frac{da}{d\alpha}=\frac{da}{dt}(-Lt)=L(1-R)^2\frac{t}{(1-Rt)^2}.$$

The last fraction grows with $t$, its derivative being $(1+Rt)/(1-Rt)^3>0$, and $t$ falls with $\alpha$. So $a$ is increasing and concave in $\alpha$, and it is zero at $\alpha=0$. Increase gives $a\le a_0$; concavity gives $a\ge ra_0$. Multiplying by $N_B$,

$$a_0\,z\,f_v(1-f_c)\;\le\;aN_B\;\le\;\frac{a_0z}{1-z}.\tag{6}$$

When $z\ll1$, $f_c\ll1$ and $1-f_v\ll1$ at all energies that contribute, both sides tend to $a_0e^{-E/kT}e^{\mu/kT}$. If $\alpha_0$ itself does not change with injection, the total flux $\Phi=\int\varphi\,dE$ obeys

$$\Phi(\mu)\simeq\Phi(0)\,e^{\mu/kT}.\tag{7}$$

Surroundings at the same $T$ send in light of which the film absorbs $\Phi(0)$ while $a\simeq a_0$. The net flux is then $\Phi(0)(e^{\mu/kT}-1)$, the ideal diode law, zero at equilibrium.

Two limits show how (7) fails.

- **Optically thin.** Here $a\simeq\alpha L$, so $aN_B=\alpha_0L\,z f_v(1-f_c)$, the lower side of (6). Emission falls below the exponential because the bands fill.
- **Opaque, $R=0$.** Here $a\simeq a_0\simeq1$, the upper side. Emission rises above the exponential by $1/(1-z)$.

The two corrections switch on at different excitation. In an undoped film with weakly filled bands, $n=N_ce^{\eta_c}=N_ve^{\eta_v}$, where $N_c,N_v$ are the effective densities of states and $\eta_c,\eta_v$ the reduced quasi-Fermi levels measured into each band. Their sum is $\eta_c+\eta_v=(\mu-E_g)/kT$. Eliminating $\eta_v$,

$$f_c(E_g)\simeq e^{\eta_c}=\sqrt{N_v/N_c}\;e^{-(E_g-\mu)/2kT}.\tag{8}$$

Filling has half the exponent of the Bose correction $z(E_g)=e^{-(E_g-\mu)/kT}$. In a thin film it therefore appears much farther below the gap.

## 7. A film with GaAs-like parameters

Take model parameters close to those of GaAs, at 300 K: $E_g=1.42$ eV, masses $m_c=0.067$ and $m_h=0.50$ free-electron masses, and

$$\alpha_0=10^4\ {\rm cm^{-1}}\sqrt{(E-E_g)/50\ {\rm meV}}.$$

The film is 1 µm thick with an ideal antireflection front ($R=0$), so $L=2$ µm. In a vertical transition the electron takes the share $m_h/(m_c+m_h)$ of $E-E_g$, since kinetic energy at fixed wavevector goes as inverse mass. Neutrality $n=p$, with full Fermi integrals, fixes both quasi-Fermi levels.

The equilibrium emission is $J_0=q\Phi(0)=7.97\times10^{-22}$ A/cm². At $\mu=1.10$ eV, with $kT=25.852$ meV,

$$J_0e^{\mu/kT}=7.97\times10^{-22}\times e^{42.55}=2.40\times10^{-3}\ {\rm A/cm^2}.$$

The full law gives 0.9975 of this, $J=2.396$ mA/cm², with the spectral peak near 868 nm. Equation (8) gives $\sqrt{8.872\times10^{18}/4.352\times10^{17}}\,e^{-6.19}=4.5\times0.00205=0.0092$, in agreement with the computed band-edge occupation.

Below, "true" is $J/(J_0e^{\mu/kT})$ from (5), and "frozen" is the same ratio with $a$ held at $a_0$. The last column is the error $kT\ln(\text{true})$ made by inverting $J$ with the simple exponential.

| $\mu$ (eV) | true | frozen | error in $\mu$ (meV) |
|---|---|---|---|
| 1.10 | 0.998 | 1.000 | −0.1 |
| 1.20 | 0.983 | 1.000 | −0.4 |
| 1.30 | 0.892 | 1.004 | −2.9 |
| 1.40 | 0.541 | 1.264 | −15.9 |

This film departs downwards. The true ratio reaches 0.99 at $\mu=1.172$ eV, $9.6\,kT$ below the gap; the frozen ratio reaches 1.01 at 1.324 eV, $3.7\,kT$ below. At 1.40 eV the frozen law overstates the flux by $1.264/0.541=2.3$, more than the plain exponential's $1/0.541=1.85$. That answers the opening question for this film: use the exponential well below the gap, and near it change both factors together.

Thickness decides the sign. At $\mu=1.30$ eV, with the same material, the ratio is 0.843 in the thin limit, 0.892 in this film and 1.005 in the opaque limit.

## 8. What becomes of the Bose divergence

First freeze $a=1$ above $E_g$ and 0 below. With $\delta=(E_g-\mu)/kT>0$ and $E=E_g+x$, expand the Bose factor as $\sum_{m\ge1}e^{-m\delta}e^{-mx/kT}$ and integrate term by term:

$$\int_{E_g}^\infty E^2N_B\,dE=\sum_{m\ge1}e^{-m\delta}\left[\frac{E_g^2kT}{m}+\frac{2E_g(kT)^2}{m^2}+\frac{2(kT)^3}{m^3}\right].$$

The first sum is $-E_g^2kT\ln(1-e^{-\delta})\simeq E_g^2kT\ln(1/\delta)$; the others stay finite. The frozen step absorber diverges, but logarithmically: each tenfold drop of $\delta$ adds about $\ln10=2.303$ in units of $E_g^2kT$. Numerical integration from $\delta=10^{-3}$ to $10^{-4}$ gave 2.302.

A frozen square-root edge is milder. At $\mu=E_g$ its integrand behaves as $\sqrt{x}\times kT/x\propto x^{-1/2}$, which is integrable. For $\mu>E_g$ the pole lies inside the absorbing range and the frozen formula has no meaning.

Now restore the true absorptivity. At $E=\mu$, $z=1$, so $f_c/(1-f_c)=f_v/(1-f_v)$ and $f_c=f_v=f$. Then $\alpha=0$. From the derivative in section 6, taken at $t=1$, $a\to\alpha L$ for any $R<1$. Using (3),

$$aN_B\;\to\;L\,\alpha N_B=\alpha_0L\,f(1-f)\;\le\;\frac{\alpha_0L}{4}.\tag{9}$$

For $\mu=1.46$ eV, 40 meV above the gap, $\alpha_0L=10^4\sqrt{40/50}\times2\times10^{-4}=1.79$ and $f=0.835$. The emitted occupation at the supposed pole is $1.789\times0.8353\times0.1647=0.246$, below the bound 0.447. For $E_g<E<\mu$ both $a$ and $N_B$ are negative, and their product is positive. The total emission is finite, at 0.26 of the extrapolated exponential.

A real divergence of this linear theory sits in the denominator of (4): $Re^{-\alpha L}=1$, the laser threshold. There the assumption of fixed carrier populations fails, because stimulated emission drains them. The example has $R=0$ and no such threshold for the escaping ray. A bare face of refractive index 3.6 has $R\simeq0.32$ at normal incidence and would need a gain

$$-\alpha=\frac{\ln(1/R)}{L}=\frac{1.14}{2\times10^{-4}\ {\rm cm}}\simeq5700\ {\rm cm^{-1}},$$

ten times the largest gain at $\mu=1.46$ eV, 568 cm⁻¹. Light trapped in the film plane has a longer path: with that gain over 0.1 mm it would be amplified by $e^{5.7}\simeq300$. A wide film can therefore lose its uniform $\mu$ to guided light well before the surface-normal ray reaches threshold.

## 9. Beside a real film

The gap, masses and absorption strength are rough values for GaAs near room temperature. Unconcentrated sunlight gives a GaAs cell roughly 30 mA/cm². If all of it were re-emitted from this film, (7) would give $\mu\simeq1.10+0.02585\ln(30/2.4)=1.165$ eV, inside the exponential regime. Real cells also lose carriers without radiation, which lowers $\mu$. In the fixed-$\alpha_0$ model, this undoped film emits several A/cm² of photon current near 1.30 eV, where filling matters. Real cells and emitters are usually doped, which changes how the bands fill, so the 1% limits found above do not carry over to them.

The assumption most easily broken is a fixed $\alpha_0$. Carriers screen one another and lower the gap. A classical Debye estimate for a pair is $\Delta E=q^2/(4\pi\epsilon\lambda_D)$ with $\lambda_D^2=\epsilon kT/(2nq^2)$; if the whole edge shifts rigidly, and the extra band filling this causes is ignored, the flux gains a factor $e^{\Delta E/kT}$. This is 1.035 at $\mu=1.00$ eV, 1.09 at 1.10 eV and 1.8 at 1.30 eV. The last is a warning of scale, since the electrons are no longer classical there. A rigid shift overstates the effect, because the same screening weakens the electron–hole attraction. For a pair at separation $r$, the screened attraction plus the gap shift is proportional to $-e^{-r/\lambda_D}/r-1/\lambda_D=-1/r-r/(2\lambda_D^2)+\dots$, so the shift $\Delta E$ cancels for close pairs and only a fraction of about $r/(2\lambda_D)$ of it remains. With $r$ of 5 to 10 nm and $\lambda_D=48$ nm at 1.10 eV, the gain is 1% or less rather than 9%. In this static picture the remainder is linear in $n$, like the filling correction, of similar size and opposite sign, so the 1% limits above belong to the fixed-$\alpha_0$ model. By the argument of section 2, the generalised Planck law itself still holds, provided $a$ is the absorptivity of the excited film for transitions that create a pair.

Rough sizes of some other effects in the model film:

- An exponential absorption tail with a 7 meV decay energy, joined to the square-root edge with continuous value and slope, raises the weak-injection flux by 17%. It raises $J_0$ equally, so (7) keeps its slope at weak injection.
- Oblique internal paths add 0.9% at 1.10 eV.
- With injection at one face of the undoped, weakly filled film and a 5 µm diffusion length, $\mu$ drops by about 1 meV across the film, which lowers local emission by 4%.
- Heating by 1 K at $\mu=1.10$ eV and fixed gap adds 4.6%, from $d\ln\Phi/dT=(\langle E\rangle-\mu)/kT^2$, with $\langle E\rangle$ the mean photon energy. In real GaAs the gap also shrinks by about 0.45 meV per kelvin, which brings the increase to about 6.4%.
- Free-carrier absorption, for a rough cross-section of $10^{-17}$ cm², is $2.5\times10^{-4}$ of $\alpha_0$ at photon energy $E_g+kT$ when $\mu=1.30$ eV. It creates no pair, so it attenuates the ray but emits only with $\mu=0$. It must not be multiplied by $N_B$ in (5): it does not vanish at $E=\mu$ and would bring back the pole.

The complete values are in the numerical output below.

## Computed values

```
T = 300 K, kT = 25.852 meV, gap = 1.42 eV
masses m_c = 0.067, m_h = 0.5 (free-electron masses)
film thickness = 1.0 um, round trip = 2.0 um
alpha0 at gap + 50 meV = 1.0e+04 1/cm
N_c = 4.352e+17, N_v = 8.872e+18 1/cm^3
equilibrium emission current J0 = 7.968e-22 A/cm^2
peak of phi(E) at mu = 1.10 eV: 1.4287 eV = 867.8 nm
J = q*flux; ratio = J/(J0 exp(mu/kT)); frozen = same, a fixed
mu(eV) n(1/cm^3) f_c(edge) J(A/cm^2)  ratio  frozen  slope
0.90   8.424e+13 1.936e-04 1.049e-06  0.9999 1.0000  1.0000
1.00   5.826e+14 1.338e-03 5.017e-05  0.9996 1.0000  0.9998
1.10   4.025e+15 9.193e-03 2.396e-03  0.9975 1.0000  0.9987
1.20   2.756e+16 6.083e-02 1.130e-01  0.9829 1.0001  0.9914
1.30   1.788e+17 3.220e-01 4.907e+00  0.8922 1.0040  0.9458
1.40   9.136e+17 8.120e-01 1.423e+02  0.5405 1.2635  0.7669
1.46   1.944e+18 9.520e-01 7.044e+02  0.2628   none  0.6128
true ratio falls to 0.99 at mu = 1.172 eV, (gap-mu)/kT = 9.59
frozen ratio rises to 1.01 at mu = 1.324 eV, (gap-mu)/kT = 3.72
ratio at mu = 1.30 eV: thin limit 0.8428, opaque limit 1.0048
step absorber, a = 1: flux integral/(gap^2 kT) gains 2.3024
  when (gap-mu)/kT drops from 1e-3 to 1e-4
gain regime mu = 1.46 eV, at E = mu: f = 0.8353
  alpha0*L = 1.7889, emitted occupation = 0.2460, bound = 0.4472
  largest gain = 568 1/cm
  bare face (index 3.6): R = 0.319, normal-ray threshold gain = 5705 1/cm
Neglected effects (rough estimates):
  mu = 1.00 eV: Debye length 125.8 nm, gap shift 0.89 meV, flux factor 1.035
  mu = 1.10 eV: Debye length 47.8 nm, gap shift 2.33 meV, flux factor 1.094
  mu = 1.30 eV: Debye length 7.2 nm, gap shift 15.55 meV, flux factor 1.825
  free-carrier/interband absorption at 1.30 eV: 2.5e-04 (cross-section 1e-17 cm^2)
  Urbach tail (7 meV): weak-injection flux factor 1.168
  oblique internal paths: flux factor 1.0092
  mu drop across film, diffusion length 5 um: 1.03 meV
  heating by 1 K at mu = 1.10 eV, fixed gap: flux +4.6 %
```
